# Valley degeneracy in biaxially strained (001) and (111) silicon films

**Q:** I have two silicon films, one (001) and one (111), each stretched by 0.8 % equally in all in-plane directions. In the first the six conduction valleys separate; in the second they stay together. Are the two films in the same strain state at all?

**A:** They share the in-plane strain \(e\), but the normal strain \(\varepsilon_\perp\) differs, because each surface is free of traction and silicon is elastically anisotropic. Count tension as positive and let \(n\) be the unit normal. In both films the rotation axis along \(n\) forbids any shear that tilts the normal, so

\[
\varepsilon = e\,\mathbf 1+(\varepsilon_\perp-e)\,n n^{T}.
\]

In cubic axes, \(\sigma_{ii}=C_{11}\varepsilon_{ii}+C_{12}(\varepsilon_{jj}+\varepsilon_{kk})\) and \(\sigma_{ij}=2C_{44}\varepsilon_{ij}\) for \(i\ne j\). For \(n=[001]\), setting \(\sigma_{zz}=C_{11}\varepsilon_\perp+2C_{12}e\) to zero gives \(\varepsilon_\perp=-(2C_{12}/C_{11})\,e\).

For \(n=(1,1,1)/\sqrt3\), every element of \(nn^T\) is 1/3. All diagonal strains therefore equal \(d\), and all off-diagonal strains equal \(s\):

\[
d=\frac{2e+\varepsilon_\perp}{3},\qquad s=\frac{\varepsilon_\perp-e}{3}.
\]

The normal stress is one third of the sum of all nine stress elements, three diagonal and six off-diagonal:

\[
\sigma_{nn}=(C_{11}+2C_{12})\,d+4C_{44}\,s=0 .
\]

Inserting \(d\) and \(s\), multiplying by 3 and collecting \(\varepsilon_\perp\) gives

\[
\varepsilon_\perp=-\frac{2C_{11}+4C_{12}-4C_{44}}{C_{11}+2C_{12}+4C_{44}}\;e .
\]

With the rough values \(C_{11}=166\), \(C_{12}=64\) and \(C_{44}=80\) GPa, the normal strain is −0.617 % in the (001) film and −0.349 % in the (111) film.

**Q:** Then perhaps the valleys stay together because the (111) film is less distorted?

**A:** No. What matters is how the distortion lies relative to the valley axes. Take the valley on \(+z\). At first order its energy shift is linear in strain, \(\delta E_z=\sum_{ij}D_{ij}\varepsilon_{ij}\). The minimum may also move in \(k\), but the energy is stationary there, so that motion contributes at second order. The internal displacement of the two sublattices is itself linear in strain and is included in \(D\).

The symmetry operations of unstrained silicon that leave this valley in place restrict \(D\):

- The mirror \(x\to-x\) reverses \(\varepsilon_{xy}\) and \(\varepsilon_{xz}\), so their coefficients vanish.
- The mirror \(y\to-y\) removes \(\varepsilon_{yz}\) in the same way.
- The fourfold operation about \(z\) makes \(D_{xx}=D_{yy}\).

With \(\Xi_d=D_{xx}\) and \(\Xi_u=D_{zz}-D_{xx}\), and the same argument for the other axes,

\[
\delta E_i=\Xi_d\,\mathrm{Tr}\,\varepsilon+\Xi_u\,\varepsilon_{ii},
\qquad
\delta E_i-\delta E_j=\Xi_u(\varepsilon_{ii}-\varepsilon_{jj}).
\]

To this order, valleys are separated by unequal stretching of the cubic axes. In the (001) film, \(x\) and \(y\) are stretched by \(e\) while \(z\) is compressed. Calling the \(\pm z\) pair \(\Delta_2\) and the other four valleys \(\Delta_4\),

\[
E(\Delta_4)-E(\Delta_2)=\Xi_u(e-\varepsilon_\perp).
\]

In the (111) film each cubic axis makes the same angle with the normal and is stretched by the same \(d=0.417\,\%\). The differences vanish whatever the value of \(\varepsilon_\perp\). The anisotropic part of the strain is still there, as shears \(s=-0.383\,\%\), but the energy of a Δ valley has no linear response to them.

**Q:** How large is the (001) splitting, and can I trust a first-order law at 0.8 %?

**A:** I used a local empirical pseudopotential, a smooth fit for silicon without spin-orbit coupling, and searched for the band minima of the deformed crystal. A small uniaxial strain gives \(\Xi_u=8.01\) eV in this model. Hence

\[
8.01\ \text{eV}\times(0.00800+0.00617)=0.1135\ \text{eV}.
\]

The bands computed directly at 0.8 % give 113.3 meV, with \(\Delta_2\) lower, so the nonlinear correction to the splitting is well below 1 % of it. These values belong to a plane-wave cutoff of \(|k+G|^2<16.1\,(2\pi/a)^2\). Raising 16.1 to 36 lowers both \(\Xi_u\) and the splitting by about 2 %.

A harder test of the law is a (123) film, where all three pairs separate and shear is present. At 0.1 % strain, taking the part odd in strain, the bands give \(E_y-E_x=-2.12\) meV and \(E_z-E_x=-8.41\) meV. The law gives the same values to these digits.

**Q:** You have shown that the (111) splitting vanishes at first order. Shear could still split the valleys at second order.

**A:** Symmetry excludes that. Let \(R\) be the threefold rotation about [111], which takes \(x\to y\to z\to x\). Since \(Rn=n\),

\[
R\varepsilon R^{T}=e\,\mathbf 1+(\varepsilon_\perp-e)(Rn)(Rn)^{T}=\varepsilon .
\]

The deformation commutes with \(R\), so the deformed lattice keeps this axis. The forces that displace the two sublattices have the same symmetry, so their relative displacement lies along the axis and respects it too, unless the crystal breaks the symmetry by itself. Therefore \(E(Rk)=E(k)\), which joins the valleys on \(+x,+y,+z\), while time reversal gives \(E(-k)=E(k)\) and joins each to its opposite.

No expansion in strain was used. The result holds while the crystal keeps this symmetry and six separate minima exist. In the band calculation the six energies agree to rounding error at both 0.8 % and 2 %. In the (001) film the fourfold axis joins four valleys and time reversal joins the other two, but no operation connects the two groups.

**Q:** So does the shear do nothing?

**A:** It acts on all six valleys alike. Compared with a crystal having the same diagonal strain, and with energies measured from the mean crystal potential, the shear lowers each minimum by 0.85 meV in this model, or by 0.78 meV at the higher cutoff. The size also depends on the rough internal displacement and on the model's response to shear, so it is not an estimate for real silicon. Halving the shear reduces the part even in shear by a factor 4.02, as a quadratic shift should. The odd part is only 0.03 meV.

The masses change as well. Unstrained, the model has two transverse masses of \(0.198\,m_e\) and a longitudinal mass of \(0.922\,m_e\). In the strained (111) film each valley has 0.189, 0.212 and \(0.932\,m_e\). Equal diagonal strains alone would keep cubic symmetry and equal transverse masses, so their separation comes from the shear. These masses move by about \(0.001\,m_e\) at the higher cutoff. The size of the separation depends on the internal displacement and on the model's response to shear, so it too is not an estimate for real silicon.

The L valleys show the linear effect that the Δ valleys lack. Their axes \(b\) are the body diagonals, and the threefold symmetry about \(b\) allows only \(\mathrm{Tr}\,\varepsilon\) and \(b^T\varepsilon b\) at first order. In the (111) film,

\[
b=\tfrac{(1,1,1)}{\sqrt3}:\ b^T\varepsilon b=d+2s,
\qquad
b=\tfrac{(-1,1,1)}{\sqrt3}:\ b^T\varepsilon b=d-\tfrac23 s .
\]

These differ by \(8s/3=-1.02\,\%\), and the model places the [111] L valley 120 meV below the other three (119 meV at the higher cutoff, and a few meV different for other plausible internal displacements). In the (001) film \(b^T\varepsilon b=\mathrm{Tr}\,\varepsilon/3\) for every diagonal, and the L valleys stay degenerate. Each film separates the valleys whose axes it stretches unequally.

**Q:** My films are 10 nm thick. Confinement splits valleys on (001) even without strain. Does it spoil the (111) result?

**A:** Not on an exactly oriented surface. Measure \(k\) from a valley minimum and let \(w=M^{-1}\) be its inverse-mass tensor. With \(k_n\) along the normal and \(k_t\) the in-plane vector, completing the square gives

\[
\frac{\hbar^2}{2}\left[w_{nn}\Big(k_n+\frac{w_{nt}k_t}{w_{nn}}\Big)^2
+k_t^{T}\Big(w_{tt}-\frac{w_{tn}w_{nt}}{w_{nn}}\Big)k_t\right].
\]

With \(\eta\) the distance along the normal, a phase factor \(e^{-i\eta\,w_{nt}k_t/w_{nn}}\) in the wave function removes the offset in \(k_n\) and preserves the zeros at the walls. The last term is positive, so the subband edge lies at \(k_t=0\). For hard walls a distance \(L\) apart,

\[
E=\frac{\hbar^2}{2}\,w_{nn}\Big(\frac{\pi}{L}\Big)^2 .
\]

With the model's masses in the strained films, this gives 4.1 meV for \(\Delta_2\) and 19.1 meV for \(\Delta_4\) on (001), which adds 15 meV to the strain splitting. On (111) the threefold axis makes \(w_{nn}\) equal for all valleys, and each rises by 13.3 meV. These energies move by up to 0.1 meV at the higher cutoff. A gate field along the normal changes the potential, but the six valleys still obey the same equation.

A flat surface could also mix valleys, provided their in-plane momenta agree up to a surface reciprocal vector. On (001) the \(\pm z\) valleys project onto the same point, so mixing is allowed. On (111) the smallest mismatch is 3.1 nm⁻¹ for the valley positions of this model, and a flat surface with the periodicity of the bulk plane cannot mix them. Steps, or a reconstruction with a longer period, may relax this rule.

**Q:** What if my wafer is cut half a degree off, or the film has relaxed more in one direction?

**A:** Either removes the threefold axis, and a splitting appears at first order. Write the stress as

\[
\sigma=C_{12}\,\mathrm{Tr}\,\varepsilon\,\mathbf 1+2C_{44}\,\varepsilon+C_a\,\mathrm{diag}(\varepsilon),
\quad C_a=C_{11}-C_{12}-2C_{44}=-58\ \text{GPa}.
\]

Let the normal tilt by a small angle \(\theta\) towards [11\(\bar2\)]: \(n=n_0+\theta t_0\), \(t=t_0-\theta n_0\), with \(n_0=(1,1,1)/\sqrt3\) and \(t_0=(1,1,-2)/\sqrt6\). A shear \(c\,(nt^T+tn^T)/2\) is now allowed, and the surface must carry no shear stress:

\[
t^T\sigma n=C_{44}\,c+C_a\sum_i t_in_i\varepsilon_{ii}=0,
\quad
\varepsilon_{ii}=e+(\varepsilon_\perp-e)n_i^2+c\,n_it_i .
\]

To first order in \(\theta\), \(\sum t_in_i=0\), \(\sum t_in_i^3=2\theta/3\) and \(\sum t_i^2n_i^2=1/3\). Hence

\[
c=-\frac{2C_a\theta/3}{C_{44}+C_a/3}(\varepsilon_\perp-e)=0.637\,\theta\,(\varepsilon_\perp-e).
\]

Since \(n_i^2=\tfrac13+2\theta n_{0i}t_{0i}\) and \(n_{0i}t_{0i}=(1,1,-2)/\sqrt{18}\),

\[
\varepsilon_{zz}-\varepsilon_{xx}=-\frac{3}{\sqrt{18}}(2+0.637)\,\theta\,(\varepsilon_\perp-e)
=-1.865\,\theta\,(\varepsilon_\perp-e).
\]

For 0.5°, \(\theta=0.00873\) and \(\varepsilon_\perp-e=-1.149\,\%\). Multiplying by \(\Xi_u\) puts the \(z\) pair 1.5 meV above the other four. Confinement in the tilted film adds less than 0.2 meV to this.

Now keep the exact normal and relax 10 % of the strain along [1\(\bar1\)0], an extra strain \(\delta=-0.08\,\%\). It adds \((\delta/2,\delta/2,0)\) to the diagonal. The same shear-stress condition gives \(c=-C_a\delta/[\sqrt{18}(C_{44}+C_a/3)]=0.225\,\delta\), while the change in normal strain affects the three axes equally. Then

\[
\varepsilon_{xx}-\varepsilon_{zz}=\frac{\delta}{2}+\frac{3}{\sqrt{18}}\,0.225\,\delta=0.659\,\delta ,
\]

and the \(x\) and \(y\) valleys lie 4.2 meV below the \(z\) pair. This value and the 1.5 meV for the miscut come from the linear law; in this model, higher orders in the strain lower the miscut value by about 5 % and raise the other by about 4 %. These corrections depend on the response to shear, which is weaker in the model than in real silicon, so in a real film they can be two or three times larger.

**Q:** Would I notice any of this in a transistor at room temperature?

**A:** The (001) splitting, yes. With \(k_BT=25.85\) meV, Boltzmann statistics and equal densities of states per valley, the \(\Delta_2\) share from strain alone is

\[
\frac{1}{1+2e^{-113.3/25.85}}=0.976 ,
\]

where the 2 is the ratio of four valleys to two. At \(10^{19}\) cm⁻³, Fermi statistics with bulk densities of states lower it to 0.966. In the ideal (111) film each pair holds one third. The imperfections above are well below \(k_BT\) at 300 K and change the populations modestly. Near 17 K, \(k_BT\) itself is only 1.5 meV. At low electron density even the half-degree miscut then matters: Boltzmann statistics leave 15 % of the electrons in the \(z\) pair instead of one third. At high density, where the Fermi energy is well above the splitting, the shares are again more nearly equal.

As for real material, 0.8 % is roughly the strain of silicon grown on relaxed SiGe with one fifth germanium. The model's \(\Xi_u\) is somewhat below 9 eV, a rough value for real silicon, which would raise the (001) splitting to about 130 meV. In a real (111) device, check the assumption of equal in-plane strain: contacts, patterned edges or a stressed channel can relax one direction more than another. For the [1\(\bar1\)0] case, the linear law gives about 4 meV for each tenth of the 0.8 % strain that is lost. The other computed values are in the numerical output.

## Computed values

```
Lattice constant (rough input): 0.543 nm
C11 (rough input): 166 GPa
C12 (rough input): 64 GPa
C44 (rough input): 80 GPa
Internal strain parameter (rough input): 0.5
In-plane strain e: 0.8 %
(001) normal strain / e: -0.7711
(111) normal strain / e: -0.4365
(001) normal strain: -0.6169 %
(111) normal strain: -0.3492 %
(111) each diagonal strain, cubic axes: 0.4169 %
(111) each off-diagonal strain, cubic axes: -0.3831 %
Model gap, unstrained: 1.118 eV
Valley position / (2 pi/a): 0.8336
Model transverse mass: 0.1983 m_e
Model longitudinal mass: 0.9221 m_e
Model Xi_u: 8.008 eV
(123) film, strain: 0.1 %
(123) E_y-E_x from bands: -2.123 meV
(123) E_y-E_x from law: -2.123 meV
(123) E_z-E_x from bands: -8.406 meV
(123) E_z-E_x from law: -8.407 meV
(001) E(Delta4)-E(Delta2) from bands: 113.3 meV
(001) E(Delta4)-E(Delta2) from law: 113.5 meV
(111) spread of six minima, 0.8 % strain: 1.8e-11 meV
(111) spread of six minima, 2 % strain: 1.8e-11 meV
(111) common shift due to shear: -0.8467 meV
Even shear shift, full / half shear: 4.017
Odd part of shear shift: 0.0276 meV
(111) strained valley, smallest mass: 0.1892 m_e
(111) strained valley, middle mass: 0.212 m_e
(111) strained valley, largest mass: 0.9324 m_e
L valleys, (001) film: spread: 1.8e-11 meV
L valleys, (111) film: E[111]-E(other three): -120.4 meV
Film thickness: 10 nm
(001) slab energy, Delta2: 4.125 meV
(001) slab energy, Delta4: 19.07 meV
(111) slab energy, all six: 13.26 meV
(001) smallest in-plane valley mismatch: 0 1/nm
(111) smallest in-plane valley mismatch: 3.144 1/nm
Miscut toward [11-2]: 0.5 degree
(111) miscut: strain splitting: 1.487 meV
(111) miscut: confinement splitting: 0.1676 meV
Strain relaxed along [1-10] only: 10 % of e
(111) uneven relaxation: splitting: 4.224 meV
Thermal energy at 300 K: 25.85 meV
(001) share in Delta2, Boltzmann: 97.56 %
Electron density for Fermi statistics: 1e+19 cm^-3
(001) share in Delta2, Fermi: 96.59 %
(111) share in any one pair: 33.33 %
```
